# How Grid Spacing Overstates the Tunnelling Exponential: verification in Python

```python
"""
Result under test: on a uniform grid of spacing a, the three-point effective-mass
equation replaces the barrier decay constant kappa by
    kappa_g = (2/a) asinh(kappa a / 2) < kappa,
so exp(-2 kappa L) is overstated by exp(2 (kappa-kappa_g) L) ~ exp(kappa^3 a^2 L/12).
For L = 5 nm, phi = 0.4 eV, m = 0.19 m0 this is ten percent near a = 0.29 nm.

Symbols: phi = barrier top minus electron energy; E = kinetic energy in the leads;
V = E + phi = barrier height above the lead band edge; k = lead wave number;
N = number of barrier sites, interfaces midway between sites, L = N a.
Units: nm and eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

mass, phi, L, E_in = 0.19, 0.4, 5.0, 0.1
V = E_in + phi
target = 1.10
# C = hbar^2 / (2 m) in eV nm^2
C = const.hbar**2 / (2 * mass * const.m_e * const.e) * 1e18
kappa = np.sqrt(phi / C)
k_in = np.sqrt(E_in / C)


def kappa_grid(kap, a):
    return 2 / a * np.arcsinh(kap * a / 2)


def direct_grid_T(E, height, N, a):
    """Transmission from a linear solve of the open finite-difference chain."""
    t = C / a**2
    theta = np.arccos(1 - E / (2 * t))
    A = np.diag(np.full(N, E - 2 * t - height, dtype=complex))
    A += t * (np.eye(N, k=1) + np.eye(N, k=-1))
    A[0, 0] += t * np.exp(1j * theta)
    A[-1, -1] += t * np.exp(1j * theta)
    source = np.zeros(N, dtype=complex)
    source[0] = 1
    G_end = np.linalg.solve(A, source)[-1]
    return (2 * t * np.sin(theta))**2 * abs(G_end)**2


def direct_continuum_T(width):
    """Transmission from matching wave and slope at both interfaces."""
    d = np.exp(-kappa * width)
    ik = 1j * k_in
    # unknowns: reflected, decaying, growing, transmitted amplitudes
    M = np.array([[1, -1, -d, 0],
                  [-ik, kappa, -kappa * d, 0],
                  [0, d, 1, -1],
                  [0, -kappa * d, kappa, -ik]], dtype=complex)
    return abs(np.linalg.solve(M, np.array([-1, -ik, 0, 0]))[3])**2


def closed_T(E, a=None):
    """Closed transmission formula; a=None means the continuum."""
    k = np.sqrt(E / C)
    kap = np.sqrt((V - E + 0j) / C)
    if a is None:
        K, Q, decay = k, kap, kap
    else:
        decay = kappa_grid(kap, a)
        K = 2 / a * np.tan(np.arcsin(k * a / 2))
        Q = 2 / a * np.tanh(decay * a / 2)
    factor = (K**2 + Q**2) / (2 * K * Q)
    return np.real(1 / (1 + factor**2 * np.sinh(decay * L)**2))


# --- series of the grid decay constant, by symbolic algebra
s = sp.symbols("s", positive=True)
series = sp.series(2 * sp.asinh(s / 2) / s, s, 0, 6).removeO()
assert sp.simplify(series - (1 - s**2 / 24 + 3 * s**4 / 640)) == 0

# --- spacing for a ten percent excess
a_lead = np.sqrt(12 * np.log(target) / (kappa**3 * L))
a_next = a_lead * (1 + 9 * (kappa * a_lead)**2 / 160)
a_full = brentq(lambda a: 2 * L * (kappa - kappa_grid(kappa, a))
                - np.log(target), 0.01, 1.0)
assert abs(a_next / a_full - 1) < 1e-3
assert abs(a_full - 0.29) < 0.005

# --- decay constants measured by doubling the barrier in the direct solvers;
#     multiple reflections leave relative errors of order exp(-2 kappa L)
N_fit = 17
measured_g = np.log(direct_grid_T(E_in, V, N_fit, a_full)
                    / direct_grid_T(E_in, V, 2 * N_fit, a_full)) / (2 * N_fit * a_full)
measured_c = np.log(direct_continuum_T(L) / direct_continuum_T(2 * L)) / (2 * L)
assert abs(measured_g / kappa_grid(kappa, a_full) - 1) < 1e-5
assert abs(measured_c / kappa - 1) < 1e-5
measured_excess = np.exp(2 * L * (measured_c - measured_g))
assert abs(measured_excess - target) < 2e-4

# --- closed transmission formulas, below and above the barrier
T_cont = direct_continuum_T(L)
assert abs(closed_T(E_in) / T_cont - 1) < 1e-7
a17 = L / 17
for energy in (0.03, E_in, 0.35, 0.7):
    assert abs(closed_T(energy, a17) / direct_grid_T(energy, V, 17, a17) - 1) < 1e-7

# --- combined a^2 law: exponential part plus prefactor part
c_exp = kappa**3 * L / 12
c_pre = (kappa**2 - k_in**2) / 4
a_fine = L / 100
slope = np.log(direct_grid_T(E_in, V, 100, a_fine) / T_cont) / a_fine**2
assert abs(slope / (c_exp + c_pre) - 1) < 5e-3
a_total = np.sqrt(np.log(target) / (c_exp + c_pre))

# --- one barrier site too many, at fixed spacing
site_factor = direct_grid_T(E_in, V, 17, a17) / direct_grid_T(E_in, V, 18, a17)
assert abs(site_factor / np.exp(2 * kappa_grid(kappa, a17) * a17) - 1) < 1e-4

# --- barrier errors equivalent to ten percent in the exponential
exponent = 2 * kappa * L
dphi = phi * (1 - (1 - np.log(target) / exponent)**2)
dL = np.log(target) / (2 * kappa)

# --- neglected effects
alpha = 0.5                      # rough nonparabolicity, 1/eV
exponent_np = 2 * L * np.sqrt(phi * (1 - alpha * phi) / C)
heavy = 0.92                     # rough longitudinal mass
exponent_heavy = exponent * np.sqrt(heavy / mass)


def local_kappa(u):
    return kappa * np.sqrt(1 - u * u)


exponent_par = L * quad(local_kappa, -1, 1)[0]
exponent_par_g = L * quad(lambda u: kappa_grid(local_kappa(u), a_full), -1, 1)[0]
assert abs(exponent_par / (exponent * np.pi / 4) - 1) < 1e-6
par_log = exponent_par - exponent_par_g
assert abs(par_log / (3 * np.pi / 16 * c_exp * a_full**2) - 1) < 0.03

temperature = 300.0
kT = const.k * temperature / const.e


def current(a, n, lowest=0.0):
    top = 1.2
    dE = top / n
    E = (np.arange(n) + 0.5) * dE
    f = 1 / (1 + np.exp((E - E_in) / kT))
    return np.sum((closed_T(E, a) * f)[E > lowest]) * dE


I_cont, I_grid = current(None, 12000), current(a17, 12000)
assert abs(current(None, 6000) / I_cont - 1) < 1e-3
assert abs(current(a17, 6000) / I_grid - 1) < 1e-3
over_share = current(None, 12000, V) / I_cont

print(f"effective mass: {mass:.2f} m0")
print(f"barrier above electron energy: {phi:.2f} eV; width: {L:.1f} nm")
print(f"incident kinetic energy: {E_in:.2f} eV; barrier height: {V:.2f} eV")
print(f"hbar^2/(2m): {C:.5f} eV nm^2")
print(f"kappa: {kappa:.4f} 1/nm; incident k: {k_in:.4f} 1/nm")
print(f"exponent 2 kappa L: {exponent:.3f}")
print(f"exp(-2 kappa L): {np.exp(-exponent):.3e}")
print(f"ln(1.10): {np.log(target):.5f}")
print(f"kappa^3 L/12: {c_exp:.4f} 1/nm^2")
print(f"ten-percent spacing, leading order: {a_lead:.4f} nm")
print(f"ten-percent spacing, next order: {a_next:.4f} nm")
print(f"ten-percent spacing, full dispersion: {a_full:.4f} nm")
print(f"kappa a at that spacing: {kappa * a_full:.4f}")
print(f"kappa_g at that spacing: {kappa_grid(kappa, a_full):.4f} 1/nm")
print(f"relative error of kappa: {100*(kappa_grid(kappa, a_full)/kappa-1):.3f} %")
print(f"excess from direct solvers: {100*(measured_excess-1):.3f} %")
print(f"continuum transmission: {T_cont:.4e}")
print(f"prefactor coefficient (kappa^2-k^2)/4: {c_pre:.4f} 1/nm^2")
print(f"ten-percent spacing for full T, leading order: {a_total:.4f} nm")
for N in (10, 17, 18, 20, 25, 50):
    a = L / N
    ex = 100 * (np.exp(2 * L * (kappa - kappa_grid(kappa, a))) - 1)
    full = 100 * (direct_grid_T(E_in, V, N, a) / T_cont - 1)
    print(f"N={N}, a={a:.4f} nm: exponential +{ex:.2f} %, full T +{full:.2f} %")
print(f"T factor for one site miscounted, a={a17:.4f} nm: {site_factor:.3f}")
print(f"barrier lowering worth ten percent: {1000*dphi:.2f} meV")
print(f"barrier thinning worth ten percent: {dL:.4f} nm")
print(f"nonparabolicity (rough): {alpha:.1f} 1/eV; exponent: {exponent_np:.3f}")
print(f"nonparabolic exponential / parabolic: {np.exp(exponent-exponent_np):.2f}")
print(f"parabolic-shaped barrier, WKB exponent: {exponent_par:.3f}")
print(f"its exponential / rectangular: {np.exp(exponent-exponent_par):.1f}")
print(f"its grid excess at a={a_full:.4f} nm: {100*(np.exp(par_log)-1):.2f} %")
print(f"heavy mass (rough): {heavy:.2f} m0; exponent: {exponent_heavy:.2f}")
print(f"heavy exponential / light: {np.exp(exponent-exponent_heavy):.2e}")
print(f"temperature: {temperature:.0f} K; kT: {1000*kT:.2f} meV")
print(f"grid excess of current, a={a17:.4f} nm: {100*(I_grid/I_cont-1):.2f} %")
print(f"share of current above the barrier: {100*over_share:.2f} %")
print("done: every assertion held")
```

Printed output:

```
effective mass: 0.19 m0
barrier above electron energy: 0.40 eV; width: 5.0 nm
incident kinetic energy: 0.10 eV; barrier height: 0.50 eV
hbar^2/(2m): 0.20053 eV nm^2
kappa: 1.4124 1/nm; incident k: 0.7062 1/nm
exponent 2 kappa L: 14.124
exp(-2 kappa L): 7.349e-07
ln(1.10): 0.09531
kappa^3 L/12: 1.1739 1/nm^2
ten-percent spacing, leading order: 0.2849 nm
ten-percent spacing, next order: 0.2875 nm
ten-percent spacing, full dispersion: 0.2876 nm
kappa a at that spacing: 0.4061
kappa_g at that spacing: 1.4028 1/nm
relative error of kappa: -0.675 %
excess from direct solvers: 10.000 %
continuum transmission: 1.8812e-06
prefactor coefficient (kappa^2-k^2)/4: 0.3740 1/nm^2
ten-percent spacing for full T, leading order: 0.2481 nm
N=10, a=0.5000 nm: exponential +32.07 %, full T +43.90 %
N=17, a=0.2941 nm: exponential +10.48 %, full T +14.00 %
N=18, a=0.2778 nm: exponential +9.31 %, full T +12.43 %
N=20, a=0.2500 nm: exponential +7.50 %, full T +9.99 %
N=25, a=0.2000 nm: exponential +4.76 %, full T +6.32 %
N=50, a=0.1000 nm: exponential +1.18 %, full T +1.56 %
T factor for one site miscounted, a=0.2941 nm: 2.282
barrier lowering worth ten percent: 5.38 meV
barrier thinning worth ten percent: 0.0337 nm
nonparabolicity (rough): 0.5 1/eV; exponent: 12.633
nonparabolic exponential / parabolic: 4.44
parabolic-shaped barrier, WKB exponent: 11.093
its exponential / rectangular: 20.7
its grid excess at a=0.2876 nm: 5.79 %
heavy mass (rough): 0.92 m0; exponent: 31.08
heavy exponential / light: 4.33e-08
temperature: 300 K; kT: 25.85 meV
grid excess of current, a=0.2941 nm: 11.40 %
share of current above the barrier: 0.87 %
done: every assertion held
```
